**Stability field of Si2N2O between Si3N4 and SiO2**

At fixed temperature, with pure solids and ideal gases, both borders of Si2N2O obey $y=\tfrac32x+\log_{10}K$, where $x=\log_{10}(p_{O_2}/p_0)$, $y=\log_{10}(p_{N_2}/p_0)$, $p_0=1$ bar and $K$ is the equilibrium constant of the border reaction. The program finds the borders by bisection on a map of the most stable solid and asserts that their slopes and intercepts agree with the reaction formulas. It also minimises the free energy of a closed box holding two solids, N2, O2 and atomic O, and asserts slopes of 3/2 against O2 and 3 against atomic O. Further assertions cover the existence condition of the oxynitride, the triple points with silicon and the effect of activities other than one. For round model energies at 1600 K and 760 Torr of N2, the output gives an O2 window of $5.9\times10^{-17}$ to $1.1\times10^{-15}$ Torr. The field disappears if the free energy of Si2N2O is raised by more than 0.15 eV per formula unit. The remaining lines size neglected effects from rough inputs.

## Check in Python

```python
"""Stability field of Si2N2O between Si3N4 and SiO2 at fixed temperature.

Result under test: with x = log10(pO2/p0), y = log10(pN2/p0), p0 = 1 bar,
pure solids and ideal gases, both borders of Si2N2O are y = 1.5 x + log K:
  A: 2 Si3N4 + 3/2 O2 -> 3 Si2N2O + N2
  B: Si2N2O + 3/2 O2 -> 2 SiO2 + N2
The field exists only if C: Si3N4 + SiO2 -> 2 Si2N2O lowers the free energy.
Energies are in eV per formula unit; L = k T ln 10.
All material parameters are round, illustrative model values; the O2 window
depends strongly on the Si2N2O enthalpy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import minimize
from scipy.special import gammaln

K_B = const.k / const.e
BAR_IN_TORR = const.bar / const.torr
ATOMS = {"Si": (1, 0, 0), "Si3N4": (3, 4, 0),
         "Si2N2O": (2, 2, 1), "SiO2": (1, 0, 2)}      # Si, N, O
ENTHALPY = {"Si": 0.0, "Si3N4": -7.7, "Si2N2O": -8.7, "SiO2": -9.4}
ENTROPY = {"Si": 0.0, "Si3N4": -3.4e-3, "Si2N2O": -2.6e-3, "SiO2": -1.8e-3}


def free_energies(temperature):
    return {s: ENTHALPY[s] - temperature * ENTROPY[s] for s in ATOMS}


def changed(energies, solid, shift):
    result = dict(energies)
    result[solid] += shift
    return result


def stable_solid(x, y, energies, L):
    """Solid with the lowest grand potential per silicon atom."""
    def potential(solid):
        si, n, o = ATOMS[solid]
        return (energies[solid] - 0.5 * n * L * y - 0.5 * o * L * x) / si
    return min(ATOMS, key=potential)


def border(x, energies, L, which):
    """Find y at a border by bisection on the phase map alone."""
    low, high = -30.0, 30.0

    def above(y):
        solid = stable_solid(x, y, energies, L)
        return solid == "Si3N4" if which == "A" else solid != "SiO2"
    assert above(high) and not above(low)
    for _ in range(60):
        middle = 0.5 * (low + high)
        if above(middle):
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def reaction_energies(g):
    return (3 * g["Si2N2O"] - 2 * g["Si3N4"],
            2 * g["SiO2"] - g["Si2N2O"],
            2 * g["Si2N2O"] - g["Si3N4"] - g["SiO2"])


# Ideal-gas chemical potential from the counted partition function.
def mu_over_kt(number, volume=1.0e9):
    def log_z(n):
        return n * np.log(volume) - gammaln(n + 1)
    return -(log_z(number + 1) - log_z(number))


assert abs(mu_over_kt(1e6) - mu_over_kt(1e4) - np.log(100)) < 2e-4

# Phase map against the reaction formulas.
T = 1600.0
L = K_B * T * np.log(10)
G = free_energies(T)
dG_A, dG_B, dG_C = reaction_energies(G)
logK_A, logK_B = -dG_A / L, -dG_B / L
x_left, x_right = -19.0, -16.0
slopes = {}
for name, logK in (("A", logK_A), ("B", logK_B)):
    y_left = border(x_left, G, L, name)
    y_right = border(x_right, G, L, name)
    slopes[name] = (y_right - y_left) / (x_right - x_left)
    assert abs(slopes[name] - 1.5) < 1e-9
    assert abs(y_left - (1.5 * x_left + logK)) < 1e-9
width = border(-17.0, G, L, "A") - border(-17.0, G, L, "B")
assert abs(width + 2 * dG_C / L) < 1e-9
middle_y = 1.5 * (-17.0) + 0.5 * (logK_A + logK_B)
assert stable_solid(-17.0, middle_y, G, L) == "Si2N2O"


# Closed box: minimise the free energy under conservation of atoms.
def box_equilibrium(solids, solid_energies, volume):
    """Energies in kT; returns pressures of N2, O2 and O in units of p0."""
    composition = np.array([ATOMS[solids[0]], ATOMS[solids[1]],
                            (0, 2, 0), (0, 0, 2), (0, 0, 1)], float).T
    directions = null_space(composition)
    assert directions.shape[1] == 2
    start = np.array([10.0, 10.0, 1.0, 1.0, 1.0])
    gas_energies = np.array([0.0, 0.0, 1.0])

    def total(extent):
        amount = start + directions @ extent
        if np.any(amount <= 0):
            return 1e9
        gas = amount[2:]
        return (amount[:2] @ np.array(solid_energies)
                + gas @ (gas_energies + np.log(gas / volume) - 1))
    simplex = np.array([[0.0, 0.0], [0.1, 0.0], [0.0, 0.1]])
    best = minimize(total, [0.0, 0.0], method="Nelder-Mead",
                    options={"initial_simplex": simplex, "xatol": 1e-10,
                             "fatol": 1e-14, "maxiter": 3000,
                             "maxfev": 6000})
    amount = start + directions @ best.x
    assert np.all(amount > 1e-4)
    return amount[2:] / volume


box_slopes = {}
for name, solids, energies in (
        ("A", ("Si3N4", "Si2N2O"), (0.0, -1.0)),
        ("B", ("Si2N2O", "SiO2"), (0.0, -1.5))):
    small = np.log(box_equilibrium(solids, energies, 1.0))
    large = np.log(box_equilibrium(solids, energies, 100.0))
    change = large - small
    box_slopes[name] = (change[0] / change[1], change[0] / change[2])
    # Tolerances allow for the flat bottom of a numerical minimum.
    assert abs(box_slopes[name][0] - 1.5) < 1e-4
    assert abs(box_slopes[name][1] - 3.0) < 1e-3
    assert abs(small[0] - 1.5 * small[1] - 3.0) < 1e-4

# Existence of the oxynitride field.
margin = -dG_C / 2


def oxynitride_on_scan(shift):
    energies = changed(G, "Si2N2O", shift)
    return any(stable_solid(-17.0, y, energies, L) == "Si2N2O"
               for y in np.arange(0.0, 5.0, 0.01))


assert oxynitride_on_scan(margin - 0.01)
assert not oxynitride_on_scan(margin + 0.01)
unstable = changed(G, "Si2N2O", margin + 0.05)
found = {stable_solid(x, y, unstable, L)
         for x in np.arange(-26, -14, 0.1) for y in np.arange(-8, 6, 0.1)}
assert found == {"Si", "Si3N4", "SiO2"}
direct_slope = (border(x_right, unstable, L, "A")
                - border(x_left, unstable, L, "A")) / (x_right - x_left)
assert abs(direct_slope - 1.5) < 1e-9

# Ends of the borders, where elemental silicon takes over.
y_1 = G["Si3N4"] / (2 * L)
x_1 = (y_1 - logK_A) / 1.5
x_2 = G["SiO2"] / L
y_2 = logK_B + 1.5 * x_2
for xc, yc, upper, lower in ((x_1, y_1, "Si3N4", "Si2N2O"),
                             (x_2, y_2, "Si2N2O", "SiO2")):
    for side, solid in ((0.01, upper), (-0.01, lower)):
        assert stable_solid(xc + 0.05, yc + 0.075 + side, G, L) == solid
        assert stable_solid(xc - 0.05, yc - 0.075 + side, G, L) == "Si"
silicon_slope = (y_2 - y_1) / (x_2 - x_1)
assert abs(silicon_slope + 0.5) < 1e-9

# Activities other than one.
for solid, power_A, power_B in (("Si3N4", 2, 0), ("Si2N2O", -3, 1),
                                ("SiO2", 0, -2)):
    log_a = np.log10(0.8)
    diluted = changed(G, solid, L * log_a)
    for name, power in (("A", power_A), ("B", power_B)):
        moved = border(-17.0, diluted, L, name) - border(-17.0, G, L, name)
        assert abs(moved - power * log_a) < 1e-9
# An activity that depends on x alone breaks valence balance in the solid;
# a valence-balanced solid solution keeps both slopes at 1.5.
activity_gradient = -0.05       # assumed d log a(Si2N2O) / dx
varied = {}
for name, expected in (("A", 1.5 - 3 * activity_gradient),
                       ("B", 1.5 + activity_gradient)):
    ends = [border(x, changed(G, "Si2N2O",
                              L * activity_gradient * (x + 20)), L, name)
            for x in (x_left, x_right)]
    varied[name] = (ends[1] - ends[0]) / (x_right - x_left)
    assert abs(varied[name] - expected) < 1e-9

# Oxygen window at the chosen nitrogen pressure.
nitrogen_torr = 760.0
y_work = np.log10(nitrogen_torr / BAR_IN_TORR)


def oxygen_window(temperature):
    scale = K_B * temperature * np.log(10)
    energies = free_energies(temperature)
    a, b, _ = reaction_energies(energies)
    x_low, x_high = (y_work + a / scale) / 1.5, (y_work + b / scale) / 1.5
    for x, left, right in ((x_low, "Si3N4", "Si2N2O"),
                           (x_high, "Si2N2O", "SiO2")):
        assert stable_solid(x - 0.001, y_work, energies, scale) == left
        assert stable_solid(x + 0.001, y_work, energies, scale) == right
    return x_low, x_high


x_low, x_high = oxygen_window(T)
T_cool = 1200.0
cool_low, cool_high = oxygen_window(T_cool)

# Sizes of neglected effects, from rough inputs.
kT = K_B * T
kT_joule = const.k * T
mass_O = 16 * const.atomic_mass
bond, vibration, dissociation = 1.2e-10, 0.2, 5.1


def translational(mass):
    wavelength = const.h / np.sqrt(2 * np.pi * mass * kT_joule)
    return kT_joule / const.bar / wavelength**3


rotational_constant = const.hbar**2 / (mass_O * bond**2)
z_O = 9 * translational(mass_O)
z_O2 = (3 * translational(2 * mass_O) * kT_joule
        / (2 * rotational_constant) / (1 - np.exp(-vibration / kT)))
K_O = z_O**2 / z_O2 * np.exp(-dissociation / kT)
p_O2 = 10**x_high
p_O = np.sqrt(K_O * p_O2)
assert p_O > 100 * p_O2
density_O2 = p_O2 * const.bar / kT_joule * 1e-6

G_SiO = -2.4
p_SiO = np.exp(-(G_SiO - G["SiO2"]) / kT) / np.sqrt(p_O2)

well, diameter = 0.008, 3.7


def mayer(r):
    s6 = (diameter / r)**6
    return (np.exp(-4 * well * (s6 * s6 - s6) / kT) - 1) * r * r


virial = -2 * np.pi * (quad(mayer, 0.05, 10)[0] + quad(mayer, 10, 200)[0])
pressure_eVA3 = nitrogen_torr * const.torr / const.e * 1e-30
gas_shift = virial * pressure_eVA3 / kT / np.log(10)
volume = {"Si3N4": 70.0, "Si2N2O": 60.0, "SiO2": 45.0}
solid_shift = max(abs(v) for v in reaction_energies(volume)[:2]) \
    * pressure_eVA3 / L
assert abs(gas_shift) < 0.01 and solid_shift < 0.01

glass_excess, energy_error = 0.03, 0.05
base_A, base_B = border(-17.0, G, L, "A"), border(-17.0, G, L, "B")
glass_shift = border(-17.0, changed(G, "SiO2", glass_excess), L, "B") - base_B
wrong = changed(G, "Si2N2O", energy_error)
error_A = border(-17.0, wrong, L, "A") - base_A
error_B = border(-17.0, wrong, L, "B") - base_B
interface = 0.03
least_thickness_nm = interface * volume["Si2N2O"] / margin / 10

print(f"Temperature: {T:.0f} K; L = kT ln10: {L:.4f} eV")
for s in ("Si3N4", "Si2N2O", "SiO2"):
    print(f"{s}: H {ENTHALPY[s]:.1f} eV, S {ENTROPY[s]:.4f} eV/K, "
          f"G {G[s]:.2f} eV")
print(f"Reaction free energy A: {dG_A:.2f} eV")
print(f"Reaction free energy B: {dG_B:.2f} eV")
print(f"Reaction free energy C: {dG_C:.2f} eV")
print(f"log10 K: A {logK_A:.2f}, B {logK_B:.2f}")
print(f"Map slopes: A {slopes['A']:.6f}, B {slopes['B']:.6f}")
print(f"Box slopes against O2: A {box_slopes['A'][0]:.5f}, "
      f"B {box_slopes['B'][0]:.5f}")
print(f"Box slopes against atomic O: A {box_slopes['A'][1]:.4f}, "
      f"B {box_slopes['B'][1]:.4f}")
print(f"Vertical width of Si2N2O strip: {width:.2f} decades")
print(f"Si2N2O stability margin: {margin:.2f} eV per formula unit")
print(f"Direct Si3N4/SiO2 slope without Si2N2O: {direct_slope:.6f}")
print(f"Triple point Si/Si3N4/Si2N2O: x {x_1:.2f}, y {y_1:.2f}")
print(f"Triple point Si/Si2N2O/SiO2: x {x_2:.2f}, y {y_2:.2f}")
print(f"Si/Si2N2O slope: {silicon_slope:.4f}")
print(f"Assumed d log a(Si2N2O)/dx: {activity_gradient:.2f}")
print(f"Slopes with that activity (valence unbalanced): A {varied['A']:.3f}, "
      f"B {varied['B']:.3f}")
print(f"N2 pressure: {nitrogen_torr:.0f} Torr; y = {y_work:.4f}")
print(f"Standard pressure 1 bar: {BAR_IN_TORR:.2f} Torr")
print(f"Window in x at {T:.0f} K: {x_low:.2f} to {x_high:.2f}")
print(f"O2 window at {T:.0f} K: {BAR_IN_TORR * 10**x_low:.2e} to "
      f"{BAR_IN_TORR * 10**x_high:.2e} Torr")
print(f"Same O2 window: {10**x_low:.2e} to {10**x_high:.2e} bar")
print(f"O2 window width at {T:.0f} K: {x_high - x_low:.2f} decades")
print(f"O2 window at {T_cool:.0f} K: {BAR_IN_TORR * 10**cool_low:.2e} to "
      f"{BAR_IN_TORR * 10**cool_high:.2e} Torr")
print(f"O2 window width at {T_cool:.0f} K: {cool_high-cool_low:.2f} decades")
print("Neglected effects (rough inputs), at the oxide border if local:")
print(f"O2 inputs: bond {bond * 1e10:.1f} angstrom, vibration "
      f"{vibration:.1f} eV, dissociation {dissociation:.1f} eV")
print(f"O2 number density: {density_O2:.1e} per cm3")
print(f"Atomic O pressure: {p_O * BAR_IN_TORR:.1e} Torr")
print(f"Ratio of atomic O to O2 pressure: {p_O / p_O2:.1e}")
print(f"SiO gas: G {G_SiO:.1f} eV, pressure {p_SiO*BAR_IN_TORR:.1e} Torr")
print(f"N2 pair well {well:.3f} eV, diameter {diameter:.1f} angstrom")
print(f"N2 second virial coefficient: {virial:.0f} angstrom^3")
print(f"N2 non-ideality: {gas_shift:.1e} decades")
print("Solid volumes Si3N4, Si2N2O, SiO2: "
      + ", ".join(f"{v:.0f}" for v in volume.values()) + " angstrom^3")
print(f"Pressure on solids, upper bound on shift: {solid_shift:.1e} decades")
print(f"Glass excess {glass_excess:.2f} eV: B moves {glass_shift:.2f} "
      "decades in y")
print(f"Si2N2O energy raised {energy_error:.2f} eV: A {error_A:.2f}, "
      f"B {error_B:+.2f} decades in y")
print(f"Extra interface energy: {interface:.2f} eV/angstrom^2")
print(f"Least oxynitride layer thickness: {least_thickness_nm:.1f} nm")
print("all assertions hold")
```

It prints:

```
Temperature: 1600 K; L = kT ln10: 0.3175 eV
Si3N4: H -7.7 eV, S -0.0034 eV/K, G -2.26 eV
Si2N2O: H -8.7 eV, S -0.0026 eV/K, G -4.54 eV
SiO2: H -9.4 eV, S -0.0018 eV/K, G -6.52 eV
Reaction free energy A: -9.10 eV
Reaction free energy B: -8.50 eV
Reaction free energy C: -0.30 eV
log10 K: A 28.66, B 26.77
Map slopes: A 1.500000, B 1.500000
Box slopes against O2: A 1.50000, B 1.50000
Box slopes against atomic O: A 3.0000, B 3.0000
Vertical width of Si2N2O strip: 1.89 decades
Si2N2O stability margin: 0.15 eV per formula unit
Direct Si3N4/SiO2 slope without Si2N2O: 1.500000
Triple point Si/Si3N4/Si2N2O: x -21.48, y -3.56
Triple point Si/Si2N2O/SiO2: x -20.54, y -4.03
Si/Si2N2O slope: -0.5000
Assumed d log a(Si2N2O)/dx: -0.05
Slopes with that activity (valence unbalanced): A 1.650, B 1.450
N2 pressure: 760 Torr; y = 0.0057
Standard pressure 1 bar: 750.06 Torr
Window in x at 1600 K: -19.11 to -17.85
O2 window at 1600 K: 5.89e-17 to 1.07e-15 Torr
Same O2 window: 7.85e-20 to 1.43e-18 bar
O2 window width at 1600 K: 1.26 decades
O2 window at 1200 K: 1.91e-24 to 9.12e-23 Torr
O2 window width at 1200 K: 1.68 decades
Neglected effects (rough inputs), at the oxide border if local:
O2 inputs: bond 1.2 angstrom, vibration 0.2 eV, dissociation 5.1 eV
O2 number density: 6.5e+00 per cm3
Atomic O pressure: 1.5e-11 Torr
Ratio of atomic O to O2 pressure: 1.4e+04
SiO gas: G -2.4 eV, pressure 6.6e-02 Torr
N2 pair well 0.008 eV, diameter 3.7 angstrom
N2 second virial coefficient: 55 angstrom^3
N2 non-ideality: 1.1e-04 decades
Solid volumes Si3N4, Si2N2O, SiO2: 70, 60, 45 angstrom^3
Pressure on solids, upper bound on shift: 8.0e-05 decades
Glass excess 0.03 eV: B moves -0.19 decades in y
Si2N2O energy raised 0.05 eV: A -0.47, B +0.16 decades in y
Extra interface energy: 0.03 eV/angstrom^2
Least oxynitride layer thickness: 1.2 nm
all assertions hold
```
